**Mobility or detour? Conductivity of a GaN film with insulating cylinders around its dislocations**

QUESTION

I am working with a model of a lightly doped n-type GaN film on sapphire. Threading dislocations run straight through the film, normal to its plane, with areal density N = 10⁹ cm⁻². Each dislocation traps electrons and surrounds itself with a depleted cylinder of radius R, which I treat as insulating and impenetrable, with a specularly reflecting wall.

The data are:

- temperature T = 300 K
- donor density N_D = 10¹⁶ cm⁻³, all donors ionised, no other acceptors
- film thickness d = 2000 nm
- trapped electrons per length of dislocation λ = 0.2 nm⁻¹ (assumed)
- electron mobility between the cylinders μ₀ = 500 cm²/(V s) (assumed)
- isotropic effective mass m = 0.2 mₑ (assumed)

The sapphire carries no current, and the film has no other depleted layers.

I can think of two ways to include the cylinders. One treats them as scatterers that shorten the free path. The other treats them as holes that the current must flow around. They give me different answers.

(a) What are R and the area fraction p of the cylinders?
(b) What free path do the cylinders give as scatterers, and which of the two pictures belongs to this film?
(c) What are the conductivities in the film plane (σ⊥, perpendicular to the dislocations) and along the dislocations (σ∥)? What are the sheet resistance and the resistance times area for vertical current?
(d) What happens to σ⊥ if the doping is halved while λ, μ₀ and m stay the same?

ANSWER

The flow-around picture belongs to this film, because R is larger than the free path between the cylinders. It gives σ⊥/σ₀ = (1 − p)/(1 + p) = 0.667 and σ∥/σ₀ = 1 − p = 0.800, where σ₀ is the conductivity of the material between the cylinders. Here is the derivation, with e > 0 for the elementary charge.

**(a) Radius and area fraction**

Take the depleted cylinder to have a sharp edge, with no free electrons inside and neutral material outside. Per unit length, the positive donor charge in the cylinder then balances the trapped electrons:

πR² N_D = λ, so R = √(λ/(πN_D)).

In centimetres, λ = 2.00 × 10⁶ cm⁻¹, and

R = √[2.00 × 10⁶ cm⁻¹ / (π × 10¹⁶ cm⁻³)] = 7.98 × 10⁻⁶ cm = 79.8 nm.

The cylinders are taken not to overlap. For comparison, the length 1/√N is 316 nm, and the diameter 2R is 160 nm.

The area fraction is

p = πR²N = λN/N_D = 2.00 × 10⁶ cm⁻¹ × 10⁹ cm⁻² / 10¹⁶ cm⁻³ = 0.200.

The radius has dropped out: p is the number of trapped electrons per volume divided by the number of donors per volume.

**(b) The cylinders as scatterers**

Suppose first that electrons reach a cylinder in straight flight from a uniform distribution. The wall leaves the velocity component along the axis unchanged, so only the in-plane velocity v⊥ matters.

An electron whose in-plane line of flight passes the axis at distance s hits the wall at an angle α from the normal, with sin α = s/R. Specular reflection turns it by χ = π − 2α. The fraction of its forward in-plane momentum that it loses is

1 − cos χ = 2 cos²α = 2(1 − s²/R²).

The sideways momentum cancels between s and −s. Adding up all lines of flight that hit gives the transport width, which is the momentum-transfer cross-section per length of cylinder:

w = ∫ 2(1 − s²/R²) ds from −R to R = 8R/3 = 213 nm.

This exceeds the geometric width 2R, because the average loss per hit is 4/3 of the forward momentum.

For independent cylinders, the momentum relaxation rate is N w v⊥. The in-plane transport free path is v⊥ divided by this rate:

ℓ_d = 1/(N w) = 3/(8RN) = 3/(8 × 7.98 × 10⁻⁶ cm × 10⁹ cm⁻²) = 4.70 × 10⁻⁵ cm = 470 nm.

Now compare R with the free path ℓ₀ that the other scattering sets between the cylinders. Take a relaxation time τ₀ that does not depend on energy, so that μ₀ = eτ₀/m:

τ₀ = mμ₀/e = 5.69 × 10⁻¹⁴ s.

For nondegenerate electrons the two in-plane velocity components follow a Maxwell distribution, and the mean in-plane speed is

⟨v⊥⟩ = √(πk_BT/(2m)) = 1.89 × 10⁷ cm/s.

The free path is therefore

ℓ₀ = ⟨v⊥⟩τ₀ = 1.89 × 10⁷ cm/s × 5.69 × 10⁻¹⁴ s = 1.07 × 10⁻⁶ cm = 10.7 nm.

So R/ℓ₀ = 7.43. An electron about to hit the wall has had its last collision roughly ℓ₀ away, in a region where the current is already bending around the cylinder. The straight-flight premise of the scatterer picture is not met.

Your scatterer estimate shows what goes missing. For an electron at the mean in-plane speed, adding the two relaxation rates multiplies τ₀ by

1/(1 + ℓ₀/ℓ_d) = 0.978.

The correction in the denominator can be rewritten with p:

ℓ₀/ℓ_d = (8/3)RNℓ₀ = (8/(3π)) p ℓ₀/R.

At fixed p it shrinks in proportion to ℓ₀/R. The detour of the current, derived next, depends on p alone and stays.

**(c) The cylinders as obstacles to the current**

On the side R > ℓ₀, I use the limiting description for R ≫ ℓ₀: Ohm's law holds locally, with constant conductivity σ₀ right up to the wall. The neutral material between the cylinders has electron density N_D, so

σ₀ = eN_Dμ₀ = 1.602 × 10⁻¹⁹ C × 10¹⁶ cm⁻³ × 500 cm²/(V s) = 0.801 S/cm.

*Current along the dislocations.* The field is the same everywhere in a cross-section. The conducting part has area fraction 1 − p, which gives

σ∥ = (1 − p)σ₀ = 0.800 × 0.801 S/cm = 0.641 S/cm.

*Current in the film plane.* Give each cylinder its share 1/N of the film area, drawn as a circle of radius b around it. Then πb² = 1/N and R²/b² = p. Between R and b the conductivity is σ₀. Replace everything beyond b by a uniform medium with the unknown conductivity σ⊥, and choose σ⊥ so that this coated cylinder leaves the uniform applied field E₀ outside undisturbed. This closure is the premise that stands in for the detailed positions of the dislocations.

With polar coordinates r, θ measured from the axis and from the field direction, the potentials are

outside: φ = −E₀ r cos θ
in the shell: φ = −A (r + R²/r) cos θ

Both satisfy Laplace's equation. The R²/r term makes the radial field vanish at r = R, so no current enters the cylinder. Two conditions remain at r = b:

continuous potential: A(1 + p) = E₀
continuous radial current: σ₀A(1 − p) = σ⊥E₀

Dividing the second by the first gives

σ⊥/σ₀ = (1 − p)/(1 + p).

You can check this by counting the current through the midplane of the coated cylinder, the plane through the axis perpendicular to the field. At distance y from the axis, the field there is A(1 + R²/y²). Integrating from R to b on both sides gives, per length of cylinder,

I = 2σ₀A ∫ (1 + R²/y²) dy = 2bσ₀A(1 − p) = 2bσ⊥E₀.

That is the current which the uniform medium would carry through the same width 2b.

With numbers:

σ⊥ = (0.800/1.20) × 0.801 S/cm = 0.534 S/cm.

The two factors have separate meanings. The factor 1 − p counts the electrons that are left, averaged over the whole film. The factor 1/(1 + p) = 0.833 is the detour. If you define an in-plane drift mobility as σ⊥ divided by e times the average electron density, you get

μ⊥ = μ₀/(1 + p) = 417 cm²/(V s).

Along the dislocations the same definition returns μ₀. The detour lowers the in-plane mobility by 16.7 %, whereas the scatterer estimate in (b) gave a reduction of 2.23 %.

For a film of thickness d = 2.00 × 10⁻⁴ cm, the sheet resistance is

R_sheet = 1/(σ⊥d) = 1/(0.534 S/cm × 2.00 × 10⁻⁴ cm) = 9360 Ω per square.

For vertical current through the film itself, without contact resistance, the resistance times area is

d/σ∥ = 2.00 × 10⁻⁴ cm / (0.641 S/cm) = 3.12 × 10⁻⁴ Ω cm².

**(d) Half the doping**

Since p = λN/N_D, halving N_D doubles p to 0.400. The radius grows by √2 to 113 nm, and ℓ₀ is unchanged, so the flow-around picture still applies. The background conductivity halves to 0.401 S/cm, and

σ⊥ = [(1 − 0.400)/(1 + 0.400)] × 0.401 S/cm = 0.172 S/cm.

This is 0.321 of the value in (c), a larger drop than the factor 1/2 from σ₀ alone. The extra loss comes from the wider cylinders, which remove a larger share of the electrons and lengthen the detour.

At fixed λ, the formula reaches σ⊥ = 0 when p = 1, at

N_D = λN = 2.00 × 10¹⁵ cm⁻³.

There the dislocations have trapped as many electrons as the donors supply.

**Summary for your model film**

- R = 79.8 nm, p = 0.200
- ℓ_d = 470 nm, ℓ₀ = 10.7 nm
- σ⊥ = 0.534 S/cm, σ∥ = 0.641 S/cm
- R_sheet = 9360 Ω per square, d/σ∥ = 3.12 × 10⁻⁴ Ω cm²
- at half the doping, σ⊥ = 0.172 S/cm

These values rest on the assumed λ, μ₀ and m. The ratio σ∥/σ⊥ = 1 + p = 1.20 needs neither μ₀ nor m once the film is on the side R ≫ ℓ₀.